Charge Dose and Voltage Limits of a Planar GaN Depletion Layer

**Setting and data**

A donor-doped GaN layer occupies x > 0. At x = 0 it meets a very heavily acceptor-doped region, which takes up a negligible part of the depletion width. Reverse bias removes electrons from the layer, starting at this junction, and uncovers the positively charged donors. The structure is planar, so all quantities depend on x alone.

Take the relative permittivity ε_r = 8.9 and a field limit E_c = 3.3 MV/cm. Treat both as given constants. The value 8.9 is a common handbook choice. Wurtzite GaN is anisotropic, and static values near 9.5 across the c axis and 10.4 along it are also in use; the latter would raise the dose limit found below by about 17%, to 1.9×10¹³ cm⁻². A metal contact would give the same electrostatics, but tunnelling through its barrier can cause large leakage well below this field limit. Write ε = ε_r ε₀, let q be the elementary charge, and let N(x) be the density of ionized donors. Device units (cm, µm, V) are used because doping and field are naturally expressed in them.

The potential φ is zero in the neutral bulk and −V at the junction, so V > 0 is the total potential drop across the layer, built-in part included. Define E = dφ/dx. The electric field vector points from the donors towards the junction, in the −x direction, so E is minus its x component and is positive in the depleted layer.

**Part (a)**

*Assume that the depleted region contains no mobile charge and that the field vanishes at its far edge, x = W. Show where the field is largest, and derive the largest donor dose per unit area that can be depleted before the field exceeds E_c.*

**Answer.** The charge density in the depleted region is +qN. Poisson's equation is

d²φ/dx² = −qN(x)/ε,

and with E = dφ/dx it becomes

dE/dx = −qN(x)/ε.

Integrate from a general point x to the edge W:

E(W) − E(x) = −(q/ε) ∫ₓᵂ N(x′) dx′.

Since E(W) = 0,

E(x) = (q/ε) ∫ₓᵂ N(x′) dx′.

The field at x is therefore set by the charge lying deeper than x. Because N is nowhere negative, this charge is greatest when x = 0, and the peak field is at the junction:

E(0) = qD/ε, with D = ∫₀ᵂ N dx.

The requirement E(0) ≤ E_c gives D ≤ N_max, where

N_max = εE_c/q = ε_r ε₀ E_c/q.

Physically, every field line that starts on a donor must leave through the junction plane, because none leaves through the far edge. The field limit caps the number of lines per unit area, and so caps the number of donors. The arrangement of the donors in depth does not enter.

The dose counts the donors that are ionized once the layer is depleted. A donor that still holds its electron in the neutral bulk normally loses it on depletion, and then counts. Implanted atoms that do not act as donors do not contribute. A fixed positive sheet charge inside the depleted region does contribute, and must be included in D.

**Part (b)**

*Evaluate the limit in charges per square centimetre. Check the units by repeating the calculation in Hartree atomic units.*

**Answer.** The permittivity is

ε = 8.9 × 8.85419×10⁻¹⁴ F/cm = 7.880×10⁻¹³ F/cm.

The areal charge at the field limit is

εE_c = 7.880×10⁻¹³ F/cm × 3.30×10⁶ V/cm = 2.600×10⁻⁶ C/cm².

Division by the elementary charge gives

N_max = 2.600×10⁻⁶ / 1.60218×10⁻¹⁹ cm⁻² = 1.623×10¹³ cm⁻².

The inputs carry two figures, so the result to quote is

N_max ≈ 1.6×10¹³ cm⁻².

The further digits are kept below only so that successive steps can be compared.

In atomic units q = 1 and 4πε₀ = 1, hence ε₀ = 1/(4π), and the same law reads

N_max = ε_r E_c/(4π).

The field limit is 6.4175×10⁻⁴ atomic units, so

N_max = 8.9 × 6.4175×10⁻⁴ / (4π) = 4.545×10⁻⁴ per square bohr.

Converting the area from square bohr to square centimetres recovers the previous value.

The limit is proportional to both ε_r and E_c. A field limit 10% lower would lower the permitted dose by 10%. The uncertainty of the answer is thus inherited directly from the two inputs.

**Part (c)**

*The doping is uniform, N = 1.0×10¹⁷ cm⁻³. Find the depletion width and the potential drop when the junction field reaches E_c. What happens if the doped layer is thinner than this width?*

**Answer.** For uniform doping D = NW, so at the limit

W = N_max/N = 1.623×10¹³ cm⁻² / 1.0×10¹⁷ cm⁻³ = 1.623×10⁻⁴ cm = 1.62 µm.

The field falls linearly from E_c at the junction to zero at W:

E(x) = E_c(1 − x/W).

The potential drop is the area under this triangle:

V = ∫₀ᵂ E dx = E_c(W − W/2) = E_c W/2.

Numerically,

V = ½ × 3.30×10⁶ V/cm × 1.623×10⁻⁴ cm = 268 V.

Substituting W = εE_c/(qN) shows how the voltage scales:

V = εE_c²/(2qN).

At fixed E_c, halving the uniform doping doubles both the width and the voltage, while the depleted dose at the limit stays the same. In a real GaN junction the avalanche field falls as the doping falls, so the gain is smaller (see the end of part (g)).

A layer thinner than 1.62 µm with this doping contains less than N_max. It is fully depleted before its junction field reaches E_c. What follows depends on what lies behind the layer, and part (f) treats that case. A thicker layer reaches the field limit while part of it is still neutral.

**Part (d)**

*Show that the voltage at the limit, unlike the dose, depends on the doping profile. Evaluate it for*

*surface-rich: N = 5×10¹⁶ cm⁻³ × [1 + 3 exp(−x²/L²)], L = 0.6 µm;*

*surface-poor: N = 1×10¹⁷ cm⁻³ × [1 − 0.8 exp(−x²/L²)], L = 0.8 µm.*

**Answer.** Integrate the field by parts:

V = ∫₀ᵂ E dx = [xE]₀ᵂ − ∫₀ᵂ x (dE/dx) dx.

The boundary term vanishes at x = 0 because of the factor x, and at x = W because E(W) = 0. Inserting dE/dx = −qN/ε gives

V = (q/ε) ∫₀ᵂ x N(x) dx.

Define the mean depth of the depleted donors at the limit,

x̄ = (1/N_max) ∫₀ᵂ x N dx.

Since qN_max/ε = E_c, the voltage is

V = E_c x̄.

The dose fixes the peak field, and the mean depth of that dose fixes the voltage. For uniform doping x̄ = W/2, which reproduces part (c). If the whole dose were a thin sheet at depth d, then x̄ = d and V = E_c d: the field would be E_c all the way from the junction to the sheet.

Both given profiles have the form

N = N_b[1 + a exp(−x²/L²)],

with a = 3 for the first and a = −0.8 for the second. At the depletion edges found below, exp(−W²/L²) is less than 0.001, so the integrals of the Gaussian terms may be extended to infinity. The two integrals needed are

∫₀^∞ exp(−x²/L²) dx = √π L/2,

∫₀^∞ x exp(−x²/L²) dx = L²/2.

The dose condition N_max = N_b(W + a√π L/2) then gives

W = N_max/N_b − a√π L/2,

and the voltage is

V = (qN_b/2ε)(W² + aL²).

The prefactor follows from q/ε = E_c/N_max = 3.30×10⁶/1.6231×10¹³ V cm = 2.033×10⁻⁷ V cm.

For the surface-rich profile,

W = 3.246 µm − 3 × 0.8862 × 0.6 µm = 1.651 µm,

W² + aL² = 2.726 µm² + 1.080 µm² = 3.806 µm² = 3.806×10⁻⁸ cm²,

V = ½ × 2.033×10⁻⁷ × 5×10¹⁶ × 3.806×10⁻⁸ V ≈ 193 V.

For the surface-poor profile,

W = 1.623 µm + 0.8 × 0.8862 × 0.8 µm = 2.190 µm,

W² + aL² = 4.797 µm² − 0.512 µm² = 4.285 µm² = 4.285×10⁻⁸ cm²,

V = ½ × 2.033×10⁻⁷ × 1×10¹⁷ × 4.285×10⁻⁸ V ≈ 436 V.

With one E_c assumed for all of them, the three profiles deplete the same dose at the same peak field, yet they hold 193 V, 268 V and 436 V. The end of part (g) states how far this assumption exaggerates the contrast. The corresponding mean depths V/E_c are 0.59, 0.81 and 1.32 µm. The surface-rich layer is slightly wider than the uniform one, 1.65 µm against 1.62 µm, but holds less voltage. Much of its charge lies close to the junction, so its field falls faster there and lies below that of the uniform layer over almost the whole width.

**Part (e)**

*The depletion edge is not sharp, because electrons penetrate a little way into the depleted region. Assume Boltzmann statistics, fully ionized donors and a flat electron quasi-Fermi level. Does the tail change N_max? For uniform doping, find the change in voltage.*

**Answer.** Holes spilling in from the acceptor side are neglected, which at this field is safe for ionized acceptor densities up to about 10²⁰ cm⁻³. With electrons of density n(x), the charge density is then q(N − n). Integrating Poisson's equation from the junction to the neutral bulk, where E = 0, gives

E(0) = (q/ε) ∫₀^∞ (N − n) dx.

The limit is therefore unchanged, provided the dose is understood as the net uncovered charge, ∫(N − n) dx.

For the voltage, put V_T = k_B T/q. The stated assumptions give n = N exp(φ/V_T) for uniform doping, so that

d²φ/dx² = −(qN/ε)[1 − exp(φ/V_T)].

Multiply both sides by dφ/dx. Each side becomes a total derivative:

d/dx(E²/2) = −(qN/ε) d/dx[φ − V_T exp(φ/V_T)].

Integrate from the junction, where φ = −V, to the bulk, where φ = 0 and E = 0. The bracket equals −V_T in the bulk and −V − V_T exp(−V/V_T) at the junction, so

−E(0)²/2 = −(qN/ε)[V − V_T + V_T exp(−V/V_T)].

At hundreds of volts the exponential is negligible. Setting E(0) = E_c and solving for V gives

V = εE_c²/(2qN) + V_T.

The first term is the result of part (c). The tail adds one thermal voltage, 0.026 V at 300 K, which is about one part in ten thousand of 268 V. This V is the drop across the donor layer alone. The acceptor side, of ionized density N_A, adds about εE_c²/(2qN_A), which is 2.7 V for N_A = 10¹⁹ cm⁻³ and far exceeds the tail correction.

The Poisson equation with electrons was also solved numerically for all three profiles. The voltage was adjusted until the junction field, obtained from the potential, reached E_c, and the uncovered charge was then integrated. In each case the dose was 1.6231×10¹³ cm⁻², in agreement with N_max. For uniform doping the voltage was 267.84 V, against 267.81 V from the sharp-edge formula. This difference agrees with V_T to the digits printed.

The other two profiles show shifts of 0.02 V, also consistent with V_T after rounding. The reason is that their doping is almost constant near the depletion edge. Replacing the smooth edge by a sharp one of equal dose only rearranges charge within that region. For locally constant doping the resulting change in ∫x(N − n) dx is εV_T/q, as in the uniform case. It depends neither on the value of that doping nor on the profile nearer the junction.

**Part (f)**

*A uniformly doped layer of thickness t and dose D is fully depleted, and field may now pass through both faces. Relate D to the two face fields. Find the largest possible dose and the voltage at the limit. Apply the results to t = 1.0 µm with D = N_max, 2N_max and N_max/2.*

**Answer.** Let E_L and E_R be the values of dφ/dx just inside the left face, x = 0, and the right face, x = t. Integrating dE/dx = −qN/ε across the layer gives E_R − E_L = −qD/ε, or

D = ε(E_L − E_R)/q.

The signs matter. If E_R is negative, the field at the right face points out of the layer; if E_L is also positive, donor flux leaves through both faces. If E_R is positive, the field at the right face points into the layer: flux from positive charge further right passes through and uses part of the allowance at the left face.

Both magnitudes must stay at or below E_c. The difference E_L − E_R is largest when E_L = E_c and E_R = −E_c, which gives

D ≤ 2εE_c/q = 2N_max.

The one-sided limit is the case E_R = 0. The factor of two is the same one that distinguishes the field of an isolated charged sheet, qD/(2ε) on each side, from the field qD/ε when all the flux leaves on one side. Using the isolated-sheet expression for a one-sided junction would overstate the permitted dose by a factor of two.

For uniform doping the field inside the layer is linear:

E(x) = E_L − qDx/(εt).

Its integral is the potential difference between the right and left faces:

V = E_L t − (qD/(εt)) × t²/2 = [E_L − qD/(2ε)] t.

With E_L = E_c and q/ε = E_c/N_max,

V = E_c t[1 − D/(2N_max)], for 0 ≤ D ≤ 2N_max.

For t = 1.0 µm the product E_c t is 330 V. The three cases are:

- D = N_max = 1.62×10¹³ cm⁻²: E_R = 0 and V = 330 × ½ = 165 V.
- D = 2N_max = 3.25×10¹³ cm⁻²: E_R = −3.30 MV/cm and V = 0.
- D = N_max/2 = 8.1×10¹² cm⁻²: E_R = +1.65 MV/cm and V = 330 × ¾ = 247.5 V.

A finite-difference solution of the fully depleted layer gives the same face fields.

The doubled dose has a price. Both faces are at the field limit, but the potential rises from the left face to the middle of the layer and falls back by the same amount, so there is no net voltage between the faces. The middle lies E_c t/4 = 82.5 V above both faces, so the layer stays depleted only if its electrons are drained to a contact at a still higher potential. At the opposite extreme, D → 0, the field is uniform and V approaches E_c t = 330 V. For a fixed thickness and E_L = E_c, every added donor reduces the voltage held between the faces. The maximum dose is thus a ceiling on charge, and not the dose that gives the highest voltage.

**Part (g)**

*The one-sided limit is to be used as a guide for the charge in an edge termination. State how it changes (i) if the depleted region contains charge of both signs, and (ii) if the field has a lateral component.*

**Answer.** (i) Let ρ(x) be the fixed charge density, now of either sign. With zero field at the far edge, the first integral of part (a) becomes

E(x) = (1/ε) ∫ₓᵂ ρ(x′) dx′.

The peak need no longer be at the junction. The condition applies to every partial sum of charge, counted from the far edge:

|∫ₓᵂ ρ dx′| ≤ εE_c for every x between 0 and W.

A small net dose is then no guarantee of a small field. Suppose a positive sheet of dose N_max lies deeper than a negative sheet of equal magnitude. The net dose is zero and the junction field vanishes, yet the field between the sheets equals E_c.

(ii) Let y be the lateral coordinate, and write E_x = ∂φ/∂x and E_y = ∂φ/∂y. Poisson's equation is

∂E_x/∂x + ∂E_y/∂y = −qN/ε.

Integrate over depth from the junction to the local depletion edge W(y), where both components vanish. The first term gives −E_x(0,y). In the second, the derivative with respect to y may be taken outside the integral, because the contribution of the moving limit is proportional to E_y at the edge, which is zero. Solving for the local dose gives

D(y) = (ε/q)[E_x(0,y) − ∂/∂y ∫₀ᵂ E_y dx].

The last term is the net flux carried sideways out of or into the column. It can have either sign, so the donors in one column may exceed εE_x(0,y)/q or fall short of it. In addition, the limit applies to the field magnitude:

E_x² + E_y² ≤ E_c².

Along a flat, heavily doped region at a single potential E_y vanishes, but beyond its edge E_y is in general nonzero, and there the magnitude of E_x must stay below E_c. Field lines also crowd at the edge of such a region, so the field there can reach E_c while the field in the planar part is still well below it. The planar value N_max is therefore only a starting estimate for the termination charge, and a safe lateral distribution has to come from a two-dimensional solution.

Both corrections still treat E_c as a fixed number. In a GaN p–n junction breakdown is normally governed by carrier multiplication along the field path, so the permissible peak field depends on the shape and length of the high-field region: a field that stays high over a longer path breaks down at a lower peak. The profiles of part (d) then do not share one value of E_c, and the equality of their maximum doses holds only to the extent that their field limits agree. With typical impact-ionization coefficients for GaN, the peak field at breakdown, and with it the dose, is roughly 10% higher for the surface-rich profile and roughly 10% lower for the surface-poor one than for the uniform layer. The order of the three voltages is kept, but with the uniform layer still limited at 3.3 MV/cm, shifts of this size lower the ratio of highest to lowest from 2.25 to roughly 1.45, and halving the uniform doping of part (c) raises the voltage by a factor of about 1.7 rather than 2.

Calculated quantities

```
relative permittivity: 8.9
field limit: 3.30 MV/cm
vacuum permittivity: 8.85419e-14 F/cm
GaN permittivity: 7.8802e-13 F/cm
elementary charge: 1.60218e-19 C
areal charge at limit: 2.6005e-06 C/cm^2
maximum one-sided dose: 1.6231e+13 cm^-2
field limit in atomic units: 6.4175e-04 a.u.
maximum dose in atomic units: 4.5451e-04 bohr^-2
temperature: 300 K
thermal voltage: 0.02585 V
uniform doping: 1.0e+17 cm^-3
uniform depletion width: 1.623 um
uniform limiting voltage, formula: 267.8 V
uniform: uncovered dose, numerical: 1.6231e+13 cm^-2
uniform: depletion width: 1.623 um
uniform: voltage, depletion formula: 267.81 V
uniform: voltage, with electrons: 267.84 V
surface-rich: uncovered dose, numerical: 1.6231e+13 cm^-2
surface-rich: depletion width: 1.651 um
surface-rich: voltage, depletion formula: 193.44 V
surface-rich: voltage, with electrons: 193.46 V
surface-poor: uncovered dose, numerical: 1.6231e+13 cm^-2
surface-poor: depletion width: 2.190 um
surface-poor: voltage, depletion formula: 435.64 V
surface-poor: voltage, with electrons: 435.66 V
depleted layer thickness: 1.0 um
one-sided layer: dose: 1.6231e+13 cm^-2
one-sided layer: voltage: 165.0 V
one-sided layer: left-face field: 3.300 MV/cm
one-sided layer: right-face field: 0.000 MV/cm
two-sided layer: dose: 3.2462e+13 cm^-2
two-sided layer: voltage: 0.0 V
two-sided layer: left-face field: 3.300 MV/cm
two-sided layer: right-face field: -3.300 MV/cm
reach-through layer: dose: 8.1154e+12 cm^-2
reach-through layer: voltage: 247.5 V
reach-through layer: left-face field: 3.300 MV/cm
reach-through layer: right-face field: 1.650 MV/cm
```
